# Why steady torques cannot make a macrospin chaotic but periodic fields can: test program

```python
"""Why an autonomous macrospin is never chaotic, and what a periodic field changes.

Result under test: with static fields and torques the unit spin m moves on a
sphere, where recurrent motion is a fixed point or a closed orbit, so no orbit
settled on an attractor has a positive Lyapunov exponent. A periodic field permits
a positive one, except where a rotating frame makes the motion autonomous again.

Equation: dm/dtau = -m x (B - alpha*T) + (alpha*B + T) perpendicular to m
  B     = S + D*m + C*cos(w*tau) + Q*sin(w*tau), in units of the hard-axis field
  S     static field;  D diagonal anisotropy;  C, Q drive amplitudes
  T     damping-like torque vector (strength a times polarizer direction p)
  alpha Gilbert damping;  tau = gamma*t*B_hard/(1+alpha^2)
Axes: x easy, y in-plane hard, z out of plane.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp

rng = np.random.default_rng(7)


def col(v):
    """Turn (n,3) or (3,) input into shape (3,1,n)."""
    return np.atleast_2d(np.asarray(v, float)).T[:, None, :]


def pack(S, D, C, Q, w, T, alpha):
    return (col(S), col(D), col(C), col(Q), w, col(T), alpha)


def velocity(m, t, par):
    S, D, C, Q, w, T, alpha = par
    B = S + D * m + C * np.cos(w * t) + Q * np.sin(w * t)
    u = B - alpha * T
    v = alpha * B + T
    out = v - m * (m[0] * v[0] + m[1] * v[1] + m[2] * v[2])
    out[0] -= m[1] * u[2] - m[2] * u[1]
    out[1] -= m[2] * u[0] - m[0] * u[2]
    out[2] -= m[0] * u[1] - m[1] * u[0]
    return out


def divergence(m, t, par):
    """Derived surface divergence of the velocity on the sphere."""
    S, D, C, Q, w, T, alpha = par
    b = S + C * np.cos(w * t) + Q * np.sin(w * t)
    return (alpha * (-2 * b * m + D * (1 - 3 * m**2)) - 2 * T * m).sum(axis=0)


def rk4(m, t, h, par, f=velocity):
    k1 = f(m, t, par)
    k2 = f(m + 0.5 * h * k1, t + 0.5 * h, par)
    k3 = f(m + 0.5 * h * k2, t + 0.5 * h, par)
    k4 = f(m + h * k3, t + h, par)
    return m + (h / 6) * (k1 + 2 * (k2 + k3) + k4)


def norm(v):
    return np.sqrt((v * v).sum(axis=0))


# ---------------- device: rough, round values of a thin free layer -------------
# Shape alone would give a hard-axis field near 1.07 T; the lower value used here
# assumes a perpendicular anisotropy that offsets part of it.
Bd, Bk, alpha = 500.0, 30.0, 0.02          # mT, mT, 1
a_low, a_high = 1.0, 4.0                   # dc torque strengths, mT
Ms, thick, length, width = 1.0e6, 2e-9, 80e-9, 50e-9
spin_eff, stiffness, temp, curie = 0.3, 1.5e-11, 300.0, 1100.0
gamma = sc.physical_constants["electron gyromag. ratio"][0]
rate = gamma * Bd * 1e-3 / (1 + alpha**2) * 1e-9     # tau per ns
bk = Bk / Bd
aniso = np.array([bk, 0.0, -1.0])
zero = np.zeros(3)
X, Y, Z = np.eye(3)

# ---------------- explicit velocity solves the implicit Gilbert equation -------
m = rng.normal(size=(3, 1, 20))
m /= norm(m)
S0, T0 = np.array([0.03, -0.05, 0.02]), np.array([0.01, 0.02, -0.03])
par = pack(S0, aniso, zero, zero, 0.0, T0, 0.3)
mdot = velocity(m, 0.0, par) / (1 + 0.3**2)


def cross(p, q):
    return np.cross(p, q, axis=0)


Tfull = col(T0) + 0 * m
rhs = (-cross(m, col(S0) + col(aniso) * m) + 0.3 * cross(m, mdot)
       + cross(m, cross(Tfull, m)))
assert np.abs(mdot - rhs).max() < 1e-13
assert np.abs((m * mdot).sum(axis=0)).max() < 1e-13

# ---------------- a saddle has a positive exponent without any chaos -----------
par = pack(zero, aniso, zero, zero, 0.0, zero, alpha)
J = np.zeros((2, 2))
for c, i in enumerate((0, 2)):
    m = np.array([0, 1, 0], complex).reshape(3, 1, 1)
    m[i] += 1e-20j
    J[:, c] = velocity(m, 0.0, par).imag.ravel()[[0, 2]] / 1e-20
saddle = np.linalg.eigvals(J).real.max()
tr = alpha * (bk - 1)
assert abs(saddle - (tr / 2 + np.sqrt(tr**2 / 4 + bk * (1 + alpha**2)))) < 1e-12

# ---------------- autonomous device at the higher dc torque --------------------
par_dc = pack(zero, aniso, zero, zero, 0.0, a_high / Bd * Z, alpha)


def flow(t, s, par):
    """Spin plus the running time integral of the divergence."""
    m = s[:3].reshape(3, 1, 1)
    return np.append(velocity(m, t, par).ravel(), divergence(m, t, par).item())


def section(t, s, par):
    return s[1]


section.direction = -1
start = np.array([np.sqrt(1 - 0.05**2 - 0.6**2), 0.05, 0.6, 0.0])
run = solve_ivp(flow, (0, 1000), start, method="DOP853", rtol=1e-10,
                atol=1e-12, events=section, args=(par_dc,))
hits, when = run.y_events[0], run.t_events[0]
dc_mz = hits[:, 2]
jump = np.diff(dc_mz)
resolved = np.abs(jump) > 1e-8
n_mono = int(np.argmin(resolved)) if not resolved.all() else len(jump)
assert n_mono > 8 and len(set(np.sign(jump[:n_mono]))) == 1
cycle_period = when[-1] - when[-2]
closure = np.linalg.norm(hits[-1, :3] - hits[-2, :3])
assert closure < 1e-5
k = int(np.argmax(np.abs(jump) < 1e-5))
floquet_map = jump[k + 1] / jump[k]
floquet_div = np.exp(hits[-1, 3] - hits[-2, 3])
assert abs(floquet_map / floquet_div - 1) < 5e-3

rest = solve_ivp(flow, (0, 1500), [1.0, 0.0, 0.0, 0.0], method="DOP853",
                 rtol=1e-9, atol=1e-12, args=(par_dc,)).y[:3, -1]
rest_speed = norm(velocity(rest.reshape(3, 1, 1), 0.0, par_dc)).item()
assert rest_speed < 1e-5

# ---------------- one batch: driven scan and three non-chaotic families --------
freqs = np.array([2.0, 2.5, 3.0])                     # GHz
amps = np.arange(4.0, 34.0)                           # mT
n_drv, n_frozen, n_rand, n_rot = freqs.size * amps.size, 30, 60, 30
N = n_drv + n_frozen + n_rand + n_rot
S, C, Q = np.zeros((N, 3)), np.zeros((N, 3)), np.zeros((N, 3))
D, T = np.tile(aniso, (N, 1)), np.tile(a_low / Bd * Z, (N, 1))
w = np.zeros(N)
i1, i2, i3 = n_drv, n_drv + n_frozen, n_drv + n_frozen + n_rand
w[:i1] = np.repeat(2 * np.pi * freqs / rate, amps.size)
C[:i1, 1] = np.tile(amps, freqs.size) / Bd
S[i1:i2, 1] = np.linspace(-33, 33, n_frozen) / Bd


def random_vectors(n, largest):
    v = rng.normal(size=(n, 3))
    v /= np.linalg.norm(v, axis=1)[:, None]
    return v * rng.uniform(0, largest, (n, 1))


S[i2:i3] = random_vectors(n_rand, 40 / Bd)
T[i2:i3] = random_vectors(n_rand, 10 / Bd)
D[i3:] = -Z
w[i3:] = 2 * np.pi * 2.5 / rate
C[i3:, 0] = Q[i3:, 1] = np.arange(1, n_rot + 1) / Bd
par = pack(S, D, C, Q, w, T, alpha)

dt, every, t_skip, t_meas, gap = 0.4, 5, 1600.0, 3000.0, 1e-7
ref = np.array([0.9, 0.3, 0.2])[:, None] * np.ones(N)
ref /= norm(ref)
side = np.cross(ref, Z[:, None] * np.ones(N), axis=0)
m = np.stack([ref, ref + gap * side / norm(side)], axis=1)
growth, t = np.zeros(N), 0.0
for block in range(int(round((t_skip + t_meas) / (dt * every)))):
    measuring = t >= t_skip - 1e-6
    for _ in range(every):
        m = rk4(m, t, dt, par)
        t += dt
    ref = m[:, 0] / norm(m[:, 0])
    d = m[:, 1] - ref
    d -= ref * (ref * d).sum(axis=0)
    size = norm(d)
    if measuring:
        growth += np.log(size / gap)
    m[:, 0] = ref
    m[:, 1] = ref + d * (gap / size)
lam = growth / t_meas
t_end = t
# A settled cycle can show at most log(speed ratio)/t_meas; 0.003 allows a
# speed ratio of exp(9) between the two ends of the measuring window.
bound = 0.003
assert lam[i1:i2].max() < bound
assert lam[i2:i3].max() < bound
assert lam[i3:].max() < bound

scan = lam[:i1].reshape(freqs.size, amps.size)
n_chaos = (scan > bound).sum(axis=1)
score = np.full_like(scan, -1.0)
mean3 = (scan[:, :-2] + scan[:, 1:-1] + scan[:, 2:]) / 3
score[:, 1:-1] = np.minimum(scan[:, 1:-1], mean3)
row, c = np.unravel_index(score.argmax(), score.shape)
best = row * amps.size + c
f_drive, b_drive, lam_scan = freqs[row], amps[c], scan[row, c]
w_drive = w[best]
assert lam_scan > bound

# ---------------- selected case: both exponents from exact tangent vectors -----
par_ac = pack(zero, aniso, b_drive / Bd * Y, zero, w_drive, a_low / Bd * Z, alpha)
members, tiny = 40, 1e-20
ref = ref[:, best][:, None] + 0.01 * rng.normal(size=(3, members))
ref /= norm(ref)
v1 = np.cross(ref, rng.normal(size=(3, members)), axis=0)
v1 /= norm(v1)
v2 = np.cross(ref, v1, axis=0)
sum1, sum2, sum_div, t_used = np.zeros(members), np.zeros(members), 0.0, 0.0
for block in range(1100):
    old_div = divergence(ref[:, None, :], t, par_ac)[0]
    z = ref[:, None, :] + 1j * tiny * np.stack([v1, v2], axis=1)
    for _ in range(every):
        z = rk4(z, t, dt, par_ac)
        t += dt
    ref = z[:, 0].real / norm(z[:, 0].real)
    v1, v2 = z[:, 0].imag / tiny, z[:, 1].imag / tiny
    v1 = v1 - ref * (ref * v1).sum(axis=0)
    g1 = norm(v1)
    v1 = v1 / g1
    v2 = v2 - ref * (ref * v2).sum(axis=0)
    v2 = v2 - v1 * (v1 * v2).sum(axis=0)
    g2 = norm(v2)
    v2 = v2 / g2
    if block >= 100:
        new_div = divergence(ref[:, None, :], t, par_ac)[0]
        sum1 += np.log(g1)
        sum2 += np.log(g2)
        sum_div = sum_div + 0.5 * (old_div + new_div) * dt * every
        t_used += dt * every
lam1, lam2 = sum1 / t_used, sum2 / t_used
mean_div = np.mean(sum_div) / t_used
lam_mean = lam1.mean()
lam_err = lam1.std(ddof=1) / np.sqrt(members)
assert lam_mean - 4 * lam_err > bound
assert abs(lam_mean / lam_scan - 1) < 0.35      # finite-time sampling scatter
assert abs((lam_mean + lam2.mean()) / mean_div - 1) < 0.03

# ---------------- driven crossings of the section are no longer monotone -------
run = solve_ivp(flow, (t, t + 40 * 2 * np.pi / w_drive), np.append(ref[:, 0], 0),
                method="DOP853", rtol=1e-9, atol=1e-11, events=section,
                args=(par_ac,))
hits = run.y_events[0]
sgn = 1 if (hits[:, 0] > 0).sum() * 2 >= len(hits) else -1
ac_mz = hits[hits[:, 0] * sgn > 0, 2]
ac_jump = np.diff(ac_mz)
turns = int((ac_jump[1:] * ac_jump[:-1] < 0).sum())
assert turns > 0

# ---------------- rotating field on an axial magnet: autonomous in its frame ---
b_rot, w_rot, h = 10 / Bd, 2 * np.pi * 2.5 / rate, 0.1
lab = pack(zero, -Z, b_rot * X, b_rot * Y, w_rot, a_low / Bd * Z, alpha)
frame = pack(b_rot * X, -Z, zero, zero, 0.0, a_low / Bd * Z, alpha)


def frame_velocity(n, t, par):
    out = velocity(n, t, par)
    out[0] += w_rot * n[1]
    out[1] -= w_rot * n[0]
    return out


m = rng.normal(size=(3, 1, 10))
m /= norm(m)
n, s = m.copy(), 0.0
for _ in range(1000):
    m = rk4(m, s, h, lab)
    n = rk4(n, s, h, frame, frame_velocity)
    s += h
cs, sn = np.cos(w_rot * s), np.sin(w_rot * s)
back = np.stack([cs * m[0] + sn * m[1], -sn * m[0] + cs * m[1], m[2]])
frame_error = np.abs(back - n).max()
assert frame_error < 1e-4

# ---------------- splitting of the separatrix: shooting against the formula ----
kappa = w_drive / np.sqrt(bk)
A = np.pi * kappa / np.sinh(np.pi * kappa / 2)
loss = 2 * alpha * np.sqrt(bk)
push = np.pi * a_low / Bd / np.sqrt(1 + bk)
eps, n_ph = 0.01, 8                        # all perturbations scaled by eps
t0 = np.tile(np.arange(n_ph) * 2 * np.pi / n_ph / w_drive, 2)
direction = np.repeat([1.0, -1.0], n_ph)   # forward: stable; backward: unstable
par = pack(zero, aniso, eps * b_drive / Bd * Y, zero, w_drive,
           eps * a_low / Bd * Z, eps * alpha)
lo, hi = np.full(2 * n_ph, 0.1), np.full(2 * n_ph, 0.5)
for _ in range(18):
    mid = 0.5 * (lo + hi)
    m = np.stack([np.cos(mid), 0 * mid, np.sin(mid)])[:, None, :]
    fate, s = np.zeros(2 * n_ph), t0.copy()
    for _ in range(330):
        m = rk4(m, s, 0.25 * direction, par)
        s = s + 0.25 * direction
        fate = np.where((fate == 0) & (m[0, 0] < -0.3), 1, fate)
        fate = np.where((fate == 0) & (m[2, 0] < -0.08), -1, fate)
        if np.all(fate != 0):
            break
    hi = np.where(fate == 1, mid, hi)
    lo = np.where(fate == 1, lo, mid)
angle = 0.5 * (lo + hi)
energy = 0.5 * (np.sin(angle)**2 - bk * np.cos(angle)**2)
split = (energy[n_ph:] - energy[:n_ph]) / eps
formula = -b_drive / Bd * A * np.cos(w_drive * t0[:n_ph]) - loss + push
split_error = np.abs(split - formula).max() / np.abs(formula).max()
assert split_error < 0.05                  # first-order formula at finite eps
b_tangle = (loss + push) / A * Bd

# ---------------- sizes of neglected effects -----------------------------------
volume = np.pi / 4 * length * width * thick
kT = sc.k * temp
barrier = 0.5 * Ms * Bk * 1e-3 * volume
period = 1 / f_drive                       # ns
diffusion = alpha * gamma / (1 + alpha**2) * kT / (Ms * volume)
kick = np.sqrt(2 * diffusion * period * 1e-9)
lam_ns = lam_mean * rate
forget = np.log(1 / kick) / lam_ns
exchange = 2 * stiffness / Ms * (np.pi / length)**2 * 1e3
current = 2 * sc.e * Ms * thick / (sc.hbar * spin_eff) * 1e-3 * 1e-10
oersted = sc.mu_0 * current * a_low * 1e10 * (width / 2) / 2 * 1e3
mu_B = sc.physical_constants["Bohr magneton"][0]
stretch = 2 * mu_B * b_drive * 1e-3 / (sc.k * curie)

# ---------------- output -------------------------------------------------------
print(f"hard-axis field {Bd:.0f} mT, easy-axis field {Bk:.0f} mT, damping {alpha}")
print(f"layer {length*1e9:.0f} x {width*1e9:.0f} x {thick*1e9:.0f} nm (ellipse), "
      f"Ms {Ms/1e6:.1f} MA/m")
print(f"spin efficiency {spin_eff}, exchange stiffness {stiffness*1e12:.0f} pJ/m")
print(f"temperature {temp:.0f} K, Curie temperature (rough) {curie:.0f} K")
print(f"scaled time units per ns: {rate:.2f}")
print(f"small-angle resonance, no torque: "
      f"{gamma*np.sqrt(Bk*(Bk+Bd))*1e-12/(2*np.pi):.2f} GHz")
print(f"saddle growth rate, no torque: {saddle*rate:.2f} 1/ns")
print(f"current density at {a_low:.0f} mT torque: {current*a_low:.2f} MA/cm2")
print(f"current density at {a_high:.0f} mT torque: {current*a_high:.2f} MA/cm2")
print(f"-- dc torque {a_high:.0f} mT, no drive")
print("first section crossings mz:", " ".join(f"{q:.4f}" for q in dc_mz[:6]))
print(f"monotone steps resolved: {n_mono}; limiting mz: {dc_mz[-1]:.4f}")
print(f"cycle frequency: {rate/cycle_period:.3f} GHz")
print(f"Floquet multiplier from crossings: {floquet_map:.5f}")
print(f"Floquet multiplier from divergence: {floquet_div:.5f}")
print("rest state from m = x: m =", " ".join(f"{q:.4f}" for q in rest))
print(f"-- dc torque {a_low:.0f} mT, largest exponents after "
      f"{t_skip/rate:.1f} ns, over {t_meas/rate:.1f} ns")
print(f"finite-time bound used for 'not positive': {bound*rate:.3f} 1/ns")
print(f"{n_frozen} frozen y fields up to 33 mT: max {lam[i1:i2].max()*rate:.4f} 1/ns")
print(f"{n_rand} random static fields (to 40 mT) and torques (to 10 mT): "
      f"max {lam[i2:i3].max()*rate:.4f} 1/ns")
print(f"{n_rot} rotating fields, axial magnet, 2.5 GHz, 1-{n_rot} mT: "
      f"max {lam[i3:].max()*rate:.4f} 1/ns")
print(f"rotating-frame mismatch in m: {frame_error:.1e}")
for f, q in zip(freqs, n_chaos):
    print(f"y drive {f:.1f} GHz, {amps[0]:.0f}-{amps[-1]:.0f} mT: "
          f"{q} of {amps.size} amplitudes above bound")
print(f"-- selected drive: {f_drive:.1f} GHz, {b_drive:.0f} mT")
print(f"largest exponent, scan: {lam_scan*rate:.3f} 1/ns")
print(f"largest exponent, {members} runs of {t_used/rate:.1f} ns: {lam_ns:.3f} "
      f"+- {lam_err*rate:.3f} 1/ns")
print(f"runs above bound: {(lam1 > bound).sum()} of {members}")
print(f"second exponent: {lam2.mean()*rate:.3f} 1/ns")
print(f"sum of exponents: {(lam_mean+lam2.mean())*rate:.4f} 1/ns")
print(f"mean divergence: {mean_div*rate:.4f} 1/ns")
print(f"e-folding time of a small error: {1/lam_ns:.3f} ns")
print("driven section crossings mz:", " ".join(f"{q:.4f}" for q in ac_mz[:6]))
print(f"reversals of direction among {len(ac_mz)} crossings: {turns}")
print(f"-- separatrix: drive factor A {A:.3f}, damping loss {loss*Bd:.2f} mT, "
      f"torque work {push*Bd:.2f} mT")
print(f"first-order drive for crossings on all four separatrix branches: {b_tangle:.2f} mT")
print(f"splitting, shooting vs formula at {eps} scale: max error "
      f"{100*split_error:.2f} % of largest")
print("-- neglected effects")
print(f"energy barrier: {barrier/sc.e:.3f} eV = {barrier/kT:.1f} kT")
print(f"rms thermal kick per drive period, free diffusion, each direction: {kick:.4f} rad")
print(f"time to reach 1 rad if that kick grew at the mean exponent: {forget:.2f} ns")
print(f"exchange field of a half wave along the long axis, strip estimate: {exchange:.1f} mT")
print(f"Oersted field at the lower dc torque, round wire of short-axis diameter: {oersted:.2f} mT")
print(f"spin Zeeman splitting in the drive field over k*T_Curie: {stretch:.1e}")
print("checks complete")
```

Running it gives:

```
hard-axis field 500 mT, easy-axis field 30 mT, damping 0.02
layer 80 x 50 x 2 nm (ellipse), Ms 1.0 MA/m
spin efficiency 0.3, exchange stiffness 15 pJ/m
temperature 300 K, Curie temperature (rough) 1100 K
scaled time units per ns: 88.01
small-angle resonance, no torque: 3.53 GHz
saddle growth rate, no torque: 20.75 1/ns
current density at 1 mT torque: 2.03 MA/cm2
current density at 4 mT torque: 8.10 MA/cm2
-- dc torque 4 mT, no drive
first section crossings mz: 0.5998 0.5743 0.5504 0.5287 0.5093 0.4924
monotone steps resolved: 59; limiting mz: 0.4183
cycle frequency: 5.563 GHz
Floquet multiplier from crossings: 0.75893
Floquet multiplier from divergence: 0.75889
rest state from m = x: m = 0.9909 -0.1346 0.0000
-- dc torque 1 mT, largest exponents after 18.2 ns, over 34.1 ns
finite-time bound used for 'not positive': 0.264 1/ns
30 frozen y fields up to 33 mT: max -0.9132 1/ns
60 random static fields (to 40 mT) and torques (to 10 mT): max 0.0197 1/ns
30 rotating fields, axial magnet, 2.5 GHz, 1-30 mT: max 0.0184 1/ns
rotating-frame mismatch in m: 7.6e-06
y drive 2.0 GHz, 4-33 mT: 10 of 30 amplitudes above bound
y drive 2.5 GHz, 4-33 mT: 18 of 30 amplitudes above bound
y drive 3.0 GHz, 4-33 mT: 0 of 30 amplitudes above bound
-- selected drive: 2.5 GHz, 23 mT
largest exponent, scan: 3.116 1/ns
largest exponent, 40 runs of 22.7 ns: 2.788 +- 0.075 1/ns
runs above bound: 40 of 40
second exponent: -4.430 1/ns
sum of exponents: -1.6422 1/ns
mean divergence: -1.6422 1/ns
e-folding time of a small error: 0.359 ns
driven section crossings mz: -0.2381 -0.2241 -0.3443 -0.1523 -0.1061 -0.2915
reversals of direction among 27 crossings: 18
-- separatrix: drive factor A 1.622, damping loss 4.90 mT, torque work 3.05 mT
first-order drive for crossings on all four separatrix branches: 4.90 mT
splitting, shooting vs formula at 0.01 scale: max error 0.04 % of largest
-- neglected effects
energy barrier: 0.588 eV = 22.8 kT
rms thermal kick per drive period, free diffusion, each direction: 0.0431 rad
time to reach 1 rad if that kick grew at the mean exponent: 1.13 ns
exchange field of a half wave along the long axis, strip estimate: 46.3 mT
Oersted field at the lower dc torque, round wire of short-axis diameter: 0.32 mT
spin Zeeman splitting in the drive field over k*T_Curie: 2.8e-05
checks complete
```
